Why a Kohn-Sham gap is not the driving energy for capture

When a positively charged defect D⁺ captures a conduction electron and becomes D⁰, the energy released is

Δ = [E₊(Q₊) + ε_C] − E₀(Q₀). (1)

Here E₊ and E₀ are the total energies of the two charge states, Q₊ and Q₀ are their own relaxed geometries, and ε_C is the energy of the conduction-band edge. The Kohn-Sham gap between the band edge and the defect orbital,

g(f,Q) = ε_C − ε_d(f,Q), (2)

is read at one occupation f of the orbital and one geometry Q. It is a different quantity. In the model worked out below Δ is 1.37 eV, while the four gaps that can be read from the two relaxed geometries, with the orbital empty or filled, are 0.59, 0.94, 1.79 and 2.18 eV.

**Why the gap looks right**

The belief runs as follows. The electron starts at the band edge and ends in the defect orbital. Both levels appear in the same calculation, so their difference should be the energy that the lattice must take up. The picture costs one calculation instead of two, and both levels share one zero of energy.

The picture would be right for an electron falling between two fixed levels. A defect orbital is not a fixed level. Its energy shifts when the atoms move, and the atoms move because the orbital has been filled. With an approximate functional it also shifts with its own occupation. The refutation consists in following these two shifts.

**What the balance contains**

The initial state is a relaxed D⁺ and a distant electron at the bottom of the band. The final state is a relaxed D⁰. Subtracting their energies gives (1). Both charge states must be computed with the same functional and the same energy reference. Zero-point and entropy terms are left out of Δ.

The electron enters (1) through ε_C because it is delocalized. Spread over a large crystal, it changes the density at each point by an amount that vanishes as the crystal grows, so its level hardly moves while it is being filled. For the common approximate functionals the cost of adding it therefore tends to ε_C. For the exact Kohn-Sham potential the derivative discontinuity must be added to the band edge.

Equation (1) can also be read on the scale of the Fermi energy. The two charge states are equally stable at the Fermi energy ε(+/0) for which E₊(Q₊) + ε(+/0) = E₀(Q₀). Hence

Δ = ε_C − ε(+/0). (3)

A level does lie at depth Δ below the band edge, but it is a charge-transition level, made from two total energies.

**What one eigenvalue measures**

Write the energy functional as a one-electron part h plus a functional W of the density, where the density is ρ = Σᵢ fᵢ|φᵢ|². The Kohn-Sham operator is H = h + δW/δρ, with Hφᵢ = εᵢφᵢ. Change the defect occupation f by df at fixed Q. The explicit change of the energy is ⟨φ_d|H|φ_d⟩df = ε_d df. The orbitals also change, and this contributes

Σᵢ fᵢ(⟨δφᵢ|H|φᵢ⟩ + ⟨φᵢ|H|δφᵢ⟩) = Σᵢ fᵢεᵢ δ⟨φᵢ|φᵢ⟩ = 0,

because the orbitals stay normalized. What remains is Janak's theorem:

∂E(f,Q)/∂f = ε_d(f,Q). (4)

An eigenvalue is thus a slope of the total energy. The finite change from f = 0 to f = 1 is the integral of that slope:

E₀(Q) − E₊(Q) = ∫₀¹ ε_d(f,Q) df. (5)

Define the vertical energy, with the atoms held at Q, as

v(Q) = E₊(Q) + ε_C − E₀(Q) = ∫₀¹ g(f,Q) df. (6)

Suppose now that E is quadratic in f with curvature K, so that ε_d(f,Q) = ε_d(0,Q) + Kf. The integral in (5) is then ε_d(0,Q) + K/2, and (6) gives v(Q) = g(0,Q) − K/2. Since g(1,Q) = g(0,Q) − K,

g(0,Q) = v(Q) + K/2,  g(1,Q) = v(Q) − K/2. (7)

With positive K the empty orbital lies too low and its gap is too large; the filled orbital errs the other way. This is the electronic error, and it is present with the atoms held still.

**What the lattice adds**

Two relaxation energies are needed, one for each charge state:

λ₀ = E₀(Q₊) − E₀(Q₀),  λ₊ = E₊(Q₀) − E₊(Q₊). (8)

Both are positive, since each subtracts a minimum. The band edge of the dilute host is taken not to depend on the local coordinate Q. Insert E₀(Q₊) = E₀(Q₀) + λ₀ into v(Q₊), and E₊(Q₀) = E₊(Q₊) + λ₊ into v(Q₀):

v(Q₊) = Δ − λ₀,  v(Q₀) = Δ + λ₊. (9)

The first is the energy of a vertical transition that captures the electron before the atoms respond. The second is the energy needed to lift the electron from relaxed D⁰ to the band edge before they respond. These are optical energies, and Δ lies between them. Combining (7) and (9) for the gap that each charge state shows at its own geometry gives

g(0,Q₊) = Δ − λ₀ + K/2, (10)
g(1,Q₀) = Δ + λ₊ − K/2. (11)

A functional with K = 0 makes the gap equal to the vertical energy. It does not remove λ₀ or λ₊. Correcting the functional therefore leaves the relaxation error in place. The gap approaches Δ when both relaxation and curvature are small.

**A defect with numbers**

The example is a lattice density functional in one spin channel. A ring of 40 two-site cells has site energies ±1.70 eV and hopping 1.50 eV, which gives a host gap of 3.40 eV with ε_C = 1.70 eV. The valence band is filled. One defect orbital, with site energy e₀ = 1.00 eV, is attached to the ring by a hopping of 0.30 eV. If n is the electron number on the defect site, the defect and lattice terms are

e₀n + FQn + ½Un(n − 1) + ½kQ², (12)

with U = 0.40 eV and F = 0.70 eV/(amu^½ Å). The mass-weighted coordinate Q has a quantum ħω = 40 meV, which fixes k = 0.3828 eV/(amu Å²). The U term vanishes at n = 0 and n = 1 and is convex between them, in imitation of the curvature of approximate functionals.

Setting the derivative of (12) with respect to Q to zero gives Q = −Fn/k. The relaxed D⁰ has n = 0.9877, so Q₀ = −0.70 × 0.9877/0.3828 = −1.806 amu^½ Å. The relaxed D⁺ has n = 0.0011 and Q₊ = −0.002 amu^½ Å. Direct minimization of the total energy confirmed both geometries.

The total energies, inserted in (1), give

Δ = −105.9579 + 1.7000 + 105.6238 = 1.366 eV,

up to rounding in the last digit, or 0.0502 Hartree. Placing an electron in the lowest conduction state of the ring costs 1.6 meV more than ε_C for 40 cells and 0.19 meV more for 160 cells. This excess is a finite-size shift of the level caused by the defect, and it fades as the ring grows. The host sites carry no interaction term, so the model does not test the argument about the density of a delocalized electron.

The relaxation energies are λ₀ = 0.604 eV and λ₊ = 0.622 eV. By (9) the vertical energies are 1.366 − 0.604 = 0.762 eV at Q₊ and 1.366 + 0.622 = 1.988 eV at Q₀. The gaps are:

g(0,Q₊) = 0.944 eV, which is Δ − 0.422 eV
g(1,Q₊) = 0.587 eV, which is Δ − 0.779 eV
g(1,Q₀) = 1.794 eV, which is Δ + 0.428 eV
g(0,Q₀) = 2.183 eV, which is Δ + 0.817 eV

The difference between empty and filled gaps at one geometry is K: 0.357 eV at Q₊ and 0.389 eV at Q₀. Equation (10) then predicts 1.366 − 0.604 + 0.179 = 0.941 eV, against 0.944 eV from the eigenvalue. Equation (11) predicts 1.3660 + 0.6223 − 0.1945 = 1.7938 eV, against 1.7941 eV from the eigenvalue. Because K was read from the eigenvalues themselves, this agreement tests the assumption that ε_d is nearly linear in f. Equation (6) needs no such assumption: integrating the gap over f at Q₊ gives 0.7622 eV, equal to the total-energy difference to the digits shown.

Now set U = 0, so that the electronic curvature disappears. The driving energy becomes 1.364 eV and the gap of the relaxed D⁺ becomes 0.752 eV. The gap is still 0.61 eV too small, and this is relaxation alone. Δ moved by just 2 meV because the U term nearly vanishes in both charge states. That stability is built into the model; in a real calculation a change of functional can move Δ as well.

**A contradiction within the belief**

Energy conservation exposes the error without any knowledge of Δ. Let D⁰ next capture a hole from the valence edge ε_V. The initial energy is E₀(Q₀) − ε_V, the final energy is E₊(Q₊), and the energy released is

Δ_h = E₀(Q₀) − ε_V − E₊(Q₊) = (ε_C − ε_V) − Δ. (13)

After both captures the defect is back where it began, and one electron and one hole have disappeared. The two energies must add up to the host gap: 1.366 + 2.034 = 3.400 eV.

Suppose instead that each energy is read from the eigenvalues of the charge state about to capture. The electron step gives g(0,Q₊) = 0.944 eV. The hole step gives ε_d(1,Q₀) − ε_V = 3.400 − 1.794 = 1.606 eV. Their sum is 2.550 eV, so 0.850 eV has been lost. With a common K, subtracting (10) from (11) shows that the missing amount is λ₀ + λ₊ − K. Using any one of the four eigenvalues for both steps would restore the sum, but in this example it would still divide the host gap wrongly between them.

**How eigenvalues can give the right answer**

Let the atoms relax at every intermediate occupation, and call that geometry Q_f. Along this path

dE(f,Q_f)/df = ∂E/∂f + (∂E/∂Q)(dQ_f/df) = ε_d(f,Q_f),

because the force −∂E/∂Q vanishes at Q_f. The path starts at relaxed D⁺ and ends at relaxed D⁰, so integration gives

Δ = ∫₀¹ g(f,Q_f) df. (14)

In the example this integral is 1.3660 eV, in agreement with (1). A single eigenvalue at f = ½, with the atoms relaxed at that occupation, gives 1.3645 eV. This midpoint estimate is good here because the gap is nearly linear along the path. It is a different calculation from reading the gap of either charge state.

There is also a case in which the ordinary gap agrees. For an orbital wholly on the defect, n = f, and (12) gives Q_f = −Ff/k. The lattice terms add up to −F²f²/k + F²f²/(2k) = −F²f²/(2k). Since λ = F²/(2k), this is −λf², which contributes −2λ to the second derivative. The relaxed energy therefore has curvature K − 2λ, and at K = 2λ its slope is constant. One eigenvalue then equals the average in (14).

The condition can be stated for the full model too. The energy of the defect site in the Kohn-Sham operator is e₀ + FQ + U(n − ½). With Q = −Fn/k it becomes

e₀ − U/2 + (U − F²/k)n.

If U = F²/k the operator does not change along the relaxed path, and neither does ε_d. Here F²/k = 0.49/0.3828 = 1.280 eV. A search for the U at which the empty gap equals Δ returned 1.280 eV, and there both the filled relaxed gap and Δ were 1.372 eV.

This agreement is a cancellation. Electronic curvature raises the orbital as it fills, and relaxation lowers it by the same amount. A defect with another λ, treated with the same functional, would lose it. Vertical energies read from the gaps would be wrong even where the agreement holds, since each gap still differs from v(Q) by about K/2, the amount that (7) gives for an energy quadratic in f. At U = 1.280 eV the empty and filled gaps differ from v by 0.62 and 0.61 eV at Q₀, and by 0.57 and 0.48 eV at Q₊, where the filled level mixes with the band.

**What the error does to a capture rate**

Take two parabolas with the same force constant k. With x = Q − Q₊ and d = Q₀ − Q₊, the initial curve is Δ + ½kx² and the final curve is ½k(x − d)². They cross where

Δ + ½kx² = ½kx² − kdx + ½kd².

Since ½kd² = λ, this gives x = (λ − Δ)/(kd). The height of the crossing above the initial minimum is

E_b = ½kx² = (Δ − λ)²/(2kd²) = (Δ − λ)²/(4λ), (15)

where the last step uses kd² = 2λ. With the mean λ = 0.613 eV, the correct driving energy gives E_b = (0.753)²/2.452 = 0.231 eV. Putting g(0,Q₊) in place of Δ gives (0.331)²/2.452 = 0.045 eV. Putting g(1,Q₀) there gives (1.181)²/2.452 = 0.569 eV. Because Δ exceeds λ, a gap that is too large raises the barrier. For Δ below λ, a small increase in the driving energy would lower it.

Hold λ, the temperature of 300 K and the electronic coupling fixed. The classical rate is then proportional to exp(−E_b/k_BT), with k_BT = 0.0259 eV. The empty gap makes the rate about 1400 times too large, and the filled gap multiplies it by 2 × 10⁻⁶.

Classical nuclei exaggerate these factors. With the prefactor that cancelled in the ratios above, the classical factor is exp(−E_b/k_BT)/(4πλk_BT)^½. In the quantum treatment it gives way to a thermal average of squared overlaps between displaced oscillator states that conserve energy. Here the Huang-Rhys factor is λ/ħω = 15.3, and each line was broadened by a Gaussian of standard deviation 20 meV. With the correct Δ the quantum factor at 300 K is 10 times the classical one; at 1500 K the two agree within 3%. The rate errors at 300 K become a factor of 160 too large for the empty gap and a factor of 3 × 10⁻⁴ for the filled gap. These numbers depend on the broadening. For widths from 20 to 40 meV the ratio of 10 rises to 11, the factor of 160 falls to 149, and the filled-gap factor stays between 2.9 and 3.4 × 10⁻⁴, so the errors remain orders of magnitude. Narrower lines no longer merge, and the result then depends on where each energy falls among the phonon lines: at 10 meV the empty-gap factor is 59 and the two treatments differ by 39% at 1500 K, and at 5 meV the empty-gap factor is 2.

The barrier is an extrapolation of parabolas. The model's k and d = −1.804 amu^½ Å give ½kd² = 0.623 eV, slightly more than the mean λ used above. Parabolas built from them cross at x = (0.623 − 1.366)/(0.3828 × −1.804) = 1.08 amu^½ Å, at a height of 0.221 eV instead of 0.231 eV. There e₀ + FQ is about 1.75 eV, close to the band edge. The orbital mixes strongly with the band there, and the model's own energy curves do not cross: at x = 1.09 amu^½ Å the filled state still lies about 0.15 eV below D⁺ with an electron at the band edge. The barriers and rate factors above therefore show how weakly coupled parabolas respond to an error in the driving energy. They are not capture rates of the ring model, which would need the coupled states in this region. The driving energy (1) does not depend on this extrapolation.

**Beside a real material**

The host gap of 3.4 eV is near that of GaN, and the permittivity and effective mass used below are rough values for that material. The defect parameters do not describe a particular defect. A real centre has many vibrational modes, two spin channels and a three-dimensional host. It also has a long-range Coulomb field, which the ring lacks. In a cubic supercell of side 1.5 nm with relative permittivity 10, the leading image energy of a unit charge is 0.136 eV. Left uncorrected, it makes E₊ too low, and Δ would come out as 1.230 eV. At fixed λ the barrier (15) would fall from 0.231 to 0.155 eV. Relaxed total energies are thus not sufficient by themselves: the charged cell must be corrected too.

Devices also break the assumption of an electron at rest at a fixed band edge. In a non-degenerate carrier gas at equilibrium at 300 K, the mean thermal energy is 0.039 eV; heavy doping or a strong field can raise it well above this. An electron first bound in a hydrogenic state, with effective mass 0.2 of the free mass, starts about 0.027 eV below the edge. A rough edge shift of 0.4 meV/K changes Δ by 0.04 eV over 100 K if the defect level stays put. In the model, zero-point motion adds 0.1 meV to Δ, and parabolas with a separate force constant fitted at each minimum give a barrier of 0.234 eV, against 0.221 eV for one force constant and the same displacement. Each shift given a number here is smaller than the error of 0.42 eV made by the closest of the four gaps. Degenerate or hot carriers need not be: with this mass and a parabolic band, the Fermi energy is 0.39 eV at 10²⁰ cm⁻³ and the mean electron energy is 0.49 eV at 3 × 10²⁰ cm⁻³. The full numerical output follows.

Computed results

```
Inputs: D=1.7, t=1.5, V=0.3, e0=1.0, U=0.4, hw=0.04 eV
Coupling F=0.7 eV/(amu^1/2 A); T=300.0 K; ring cells=40
Host gap 2D: 3.40 eV
Band edge eps_C: 1.70 eV
Force constant k: 0.3828 eV/(amu A^2)
Defect occupation n, relaxed D+: 0.0011
Defect occupation n, relaxed D0: 0.9877
Q relaxed D+: -0.0020 amu^1/2 A
Q relaxed D0: -1.8063 amu^1/2 A
Total energy D+ relaxed: -105.9579 eV
Total energy D0 relaxed: -105.6238 eV
Driving energy Delta: 1.3660 eV
Driving energy Delta: 0.05020 Hartree
Relaxation energy of D0 from D+ geometry: 0.6038 eV
Relaxation energy of D+ from D0 geometry: 0.6223 eV
Mean relaxation energy lambda: 0.6131 eV
Vertical total-energy difference at D+ geometry: 0.7622 eV
Vertical total-energy difference at D0 geometry: 1.9883 eV
KS gap f=0, D+ geometry: 0.9441 eV; minus Delta: -0.4219 eV
KS gap f=0, D0 geometry: 2.1831 eV; minus Delta: +0.8171 eV
KS gap f=1, D+ geometry: 0.5870 eV; minus Delta: -0.7789 eV
KS gap f=1, D0 geometry: 1.7941 eV; minus Delta: +0.4281 eV
Curvature K at D+ geometry: 0.3571 eV
Curvature K at D0 geometry: 0.3890 eV
Quadratic estimate, empty gap at D+ geometry: 0.9407 eV
Quadratic estimate, filled gap at D0 geometry: 1.7938 eV
Integral of gap over f at D+ geometry: 0.7622 eV
Integral of gap over relaxed path: 1.3660 eV
Half-filled relaxed gap: 1.3645 eV
Janak slope minus eigenvalue: -1.5e-09 eV
Band electron cost minus eps_C, 40 and 160 cells: 1.620, 0.189 meV
U=0: Delta=1.3639, empty relaxed gap=0.7522 eV
Cancellation: U=1.2802, Delta=1.3720 eV
Cancellation: filled relaxed gap=1.3720, K at f=0: 1.2282 eV
Thermal energy kT: 0.0259 eV
Huang-Rhys factor S: 15.33
Classical barrier from Delta: 0.2312 eV
Overlap factor from Delta: quantum 2.939e-03, classical 2.932e-04 1/eV
Using empty gap, D+ geometry: barrier 0.0447 eV
  rate / rate(Delta): quantum 1.613e+02, classical 1.357e+03
Using filled gap, D0 geometry: barrier 0.5688 eV
  rate / rate(Delta): quantum 2.883e-04, classical 2.130e-06
Tunnelling: quantum/classical factor at 300 K: 10.03
Quantum/classical factor at 1500 K: 1.026
Force constants D+, D0: 0.3825, 0.3776 eV/(amu A^2)
Barrier with unequal force constants: 0.2343 eV
Zero-point addition to Delta: 0.127 meV
Rough inputs: eps_r=10.0, cell=1.5 nm, mass=0.2 m_e
Cubic constant 2.8373; image energy 0.1362 eV
Mean thermal carrier energy 3kT/2: 0.0388 eV
Edge shift for 100 K at rough 0.4 meV/K: 0.040 eV
Hydrogenic binding of incoming electron: 0.0272 eV
```
